# Why a stiff ceramic electrolyte can still crack under lithium plating: a program that tests the result

```python
"""Can lithium plated in a surface flaw crack a stiff ceramic electrolyte?

Result under test: plating at overpotential eta stalls at P_max = F*eta/V
(V = molar volume of lithium), whatever the stiffness of the ceramic.
A long surface flaw of depth a opens at P_c = sqrt(E'*Gamma/(pi*a))/Y,
E' = E/(1-nu^2), Gamma = energy per area of new crack, Y = edge factor.
P_max > P_c permits cracking. P_max < P_c excludes it within this model only
if eta includes the ohmic drop along the flaw; eta below is the interface
overpotential alone, and the drop is printed separately.
Material inputs are round, rough values for a garnet-type oxide and lithium.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import quad, trapezoid
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.special import j0

# ---------- inputs (SI) ----------
faraday = const.N_A * const.e
young, poisson, gamma_crack = 150e9, 0.25, 6.0
li_volume, li_bulk, li_shear = 13e-6, 11e9, 3.4e9
depth, gap = 10e-6, 10e-9
current, resistance = 10.0, 50e-4        # A/m2, ohm m2
conductivity, temperature = 0.05, 298.0  # S/m, K
li_surface_energy = 0.5                  # J/m2
e_strain = young / (1 - poisson**2)
toughness = np.sqrt(e_strain * gamma_crack)
eta = current * resistance
p_max = faraday * eta / li_volume


# ---------- stress of an opening dislocation below a free surface ----------
def kernel(x, t):
    """Crack-line stress at depth x, dislocation at depth t, unit E'b/(4 pi)."""
    return 1/(x-t) - 1/(x+t) - 2*t/(x+t)**2 + 4*t**2/(x+t)**3


x, y, t = sp.symbols("x y t", real=True)
r1sq, r2sq = (x-t)**2 + y**2, (x+t)**2 + y**2
airy = (x-t)*(sp.log(r1sq) - sp.log(r2sq))/2 - 2*t*x*(x+t)/r2sq


def laplacian(f):
    return sp.diff(f, x, 2) + sp.diff(f, y, 2)


def is_zero(f):
    return sp.cancel(sp.together(f)) == 0


lap = sp.cancel(sp.together(laplacian(airy)))
assert is_zero(laplacian(lap))
assert is_zero(sp.diff(airy, y, 2).subs(x, 0))
assert is_zero(sp.diff(airy, x, y).subs(x, 0))
assert is_zero(sp.diff(airy, x, 2).subs(y, 0) - kernel(x, t))

# displacement jump of the infinite-body dislocation, from integrated strain
free_airy = x * sp.log(x**2 + y**2) / 2
ratio = poisson / (1 - poisson)          # plane-strain Poisson ratio
strain = sp.lambdify((x, y), sp.diff(free_airy, x, 2)
                     - ratio * sp.diff(free_airy, y, 2), "numpy")
jump = (quad(lambda v: strain(1.0, v), -np.inf, np.inf)[0]
        - quad(lambda v: strain(-1.0, v), -np.inf, np.inf)[0])
assert abs(jump / (4*np.pi) - 1) < 1e-6


# ---------- edge crack under any face pressure ----------
def edge_crack(n, load):
    """Depth in units of a, pressure in P, opening in P*a/E'.

    Returns tip factor Y, moments 0, 1, 2 of minus the opening slope,
    and the opening profile from tip to mouth.
    """
    i = np.arange(1, n + 1)
    angle = np.pi * (2*i - 1) / (2*n + 1)
    s = np.cos(angle)
    source = (1 + s) / 2
    weight = np.pi * (1 + s) / (2*n + 1)
    field = (1 + np.cos(2*np.pi*i / (2*n + 1))) / 2
    matrix = weight * kernel(field[:, None], source[None, :]) / (4*np.pi)
    phi = np.linalg.solve(matrix, -load(field))
    # polynomial interpolation of the regular factor to the crack tip
    bary = (-1.0)**i * np.cos(angle/2) * np.sin(angle) / (1 - s)
    tip = bary @ phi / bary.sum()
    moments = [np.sum(weight * source**k * phi) for k in range(3)]
    return tip * np.sqrt(2) / 4, moments, np.cumsum(weight * phi)


y_coarse = edge_crack(150, np.ones_like)[0]
y_edge, mom, opening = edge_crack(300, np.ones_like)
y_energy = np.sqrt(mom[1] / np.pi)
assert abs(y_edge - y_coarse) < 1e-3     # discretization error
assert abs(y_edge - y_energy) < 1e-3     # tip field against energy release
assert abs(y_edge - 1.1215) < 1e-3       # established half-plane value
assert opening.max() < 1.001 * mom[0]    # widest at the mouth
y_linear = edge_crack(300, lambda z: z)[0]
y_reciprocal = 0.75 * mom[2] / (np.pi * y_energy)
assert abs(y_linear - y_reciprocal) < 1e-3


def opening_stress(a, energy=gamma_crack):
    return np.sqrt(e_strain * energy / (np.pi * a)) / y_edge


p_c = opening_stress(depth)
eta_c = p_c * li_volume / faraday
a_c = (toughness / (y_edge * p_max))**2 / np.pi


# Griffith energy barrier, with the opened area from the opening profile
def minus_energy(a_um):
    a = a_um * 1e-6
    area = mom[1] * p_max * a**2 / e_strain
    return -(gamma_crack * a - p_max * area / 2) * 1e6


barrier = minimize_scalar(minus_energy, bounds=(0.01, 50), method="bounded",
                          options={"xatol": 1e-7})
assert abs(barrier.x * 1e-6 / a_c - 1) < 3e-3


# ---------- stall pressure from minimum total energy ----------
def stall_pressure(stiffness):
    """Compressible lithium in an elastic flaw held at fixed depth."""
    compliance = mom[1] * depth**2 / stiffness
    spring = gap * depth / (compliance * li_bulk)
    drive = faraday * eta / (li_volume * li_bulk)

    def energy(v):
        amount, volume = v
        if amount <= 0:
            return 1e6
        return ((volume - amount)**2 / (2*amount)
                + spring * (volume - 1)**2 / 2 - drive * amount)

    start = [2.0, 2.0]
    for _ in range(3):
        found = minimize(energy, start, method="Nelder-Mead",
                         options={"xatol": 1e-10, "fatol": 1e-16,
                                  "maxiter": 5000, "maxfev": 10000})
        start = found.x
    return li_bulk * spring * (start[1] - 1)


p_compressible = li_bulk * (1 - np.sqrt(1 - 2*p_max/li_bulk))
p_stall = stall_pressure(e_strain)
p_stall_stiff = stall_pressure(10 * e_strain)
assert abs(p_stall / p_compressible - 1) < 1e-5
assert abs(p_stall_stiff / p_compressible - 1) < 1e-5


# ---------- penny crack: pressure carried by the elliptic opening ----------
def penny_pressure(radius, damping):
    k = np.linspace(1e-6, 25/damping, 400001)
    f = (np.sin(k)/k - np.cos(k)) * j0(k*radius) * np.exp(-damping*k)
    return 2/np.pi * trapezoid(f, k)


for radius in (0.0, 0.3, 0.6):
    # extrapolate the convergence factor to zero damping
    value = 2*penny_pressure(radius, 0.01) - penny_pressure(radius, 0.02)
    assert abs(value - 1) < 2e-3
p_penny = toughness / (2 * np.sqrt(depth/np.pi))

# ---------- plastic leakage through the open mouth ----------
mouth = mom[0] * p_max * depth / e_strain
width = gap + mouth


def leak_ratio(strength):
    """Lower bound on tip intensity over toughness with lithium outflow."""
    rise = 2 * strength / np.sqrt(3) * depth / width

    def profile(z):
        return np.minimum(rise * z, p_max) / p_max

    factor, moments, _ = edge_crack(300, profile)
    assert moments[0] < mom[0]           # chosen width is an overestimate
    return factor * p_max * np.sqrt(np.pi * depth) / toughness


soft, strong = 1e6, 30e6
ratio_soft, ratio_strong = leak_ratio(soft), leak_ratio(strong)
strength_needed = brentq(lambda q: leak_ratio(q) - 1, 1e5, 1e9)
assert soft < strength_needed < strong

# ---------- other neglected effects ----------
v_thermal = const.k * temperature / const.e
eta_bv = 2 * v_thermal * np.arcsinh(eta / (2*v_thermal))
p_bv = faraday * eta_bv / li_volume
ohmic = current * depth / conductivity
entry = 2 * li_surface_energy / gap
p_c_low = opening_stress(depth, 2.0)
shear = young / (2 * (1 + poisson))
assert p_max > p_c and p_bv > p_penny

# ---------- output ----------
print(f"Young modulus E = {young/1e9:.0f} GPa, Poisson ratio = {poisson:.2f}")
print(f"plane-strain modulus E' = {e_strain/1e9:.1f} GPa")
print(f"crack energy Gamma = {gamma_crack:.1f} J/m2")
print(f"toughness sqrt(E' Gamma) = {toughness/1e6:.3f} MPa m^0.5")
print(f"lithium molar volume = {li_volume*1e6:.1f} cm3/mol")
print(f"lithium bulk modulus = {li_bulk/1e9:.1f} GPa")
print(f"lithium shear modulus = {li_shear/1e9:.1f} GPa")
print(f"ceramic shear modulus = {shear/1e9:.1f} GPa")
print(f"shear modulus ratio ceramic/lithium = {shear/li_shear:.1f}")
print(f"flaw depth = {depth*1e6:.1f} um, initial gap = {gap*1e9:.1f} nm")
print(f"current density = {current/10:.2f} mA/cm2")
print(f"interface resistance = {resistance*1e4:.1f} ohm cm2")
print(f"overpotential eta = {eta*1e3:.1f} mV")
print(f"pressure per millivolt = {faraday*1e-3/li_volume/1e6:.3f} MPa/mV")
print(f"pressure ceiling P_max = {p_max/1e6:.1f} MPa")
print(f"energy minimum, compressible Li = {p_stall/1e6:.2f} MPa")
print(f"same, ceramic 10 times stiffer = {p_stall_stiff/1e6:.2f} MPa")
print(f"edge factor Y, tip field = {y_edge:.5f}")
print(f"edge factor Y, energy release = {y_energy:.5f}")
print(f"shift of Y, 150 to 300 points = {y_edge-y_coarse:.1e}")
print(f"Y for linear pressure, tip field = {y_linear:.5f}")
print(f"Y for linear pressure, reciprocity = {y_reciprocal:.5f}")
print(f"area coefficient m = {mom[1]:.4f}, mouth coefficient = {mom[0]:.4f}")
print(f"opening stress P_c = {p_c/1e6:.1f} MPa")
print(f"ratio P_max/P_c = {p_max/p_c:.3f}")
print(f"critical overpotential = {eta_c*1e3:.2f} mV")
print(f"critical current, linear = {eta_c/resistance/10:.3f} mA/cm2")
print(f"critical flaw depth at eta = {a_c*1e6:.3f} um")
print(f"same, from energy barrier = {barrier.x:.3f} um")
print(f"modulus factor for arrest = {(p_max/p_c)**2:.2f}")
print(f"Young modulus for arrest = {young*(p_max/p_c)**2/1e9:.0f} GPa")
for a_um in (1, 3, 10, 30):
    p = opening_stress(a_um * 1e-6)
    print(f"depth {a_um} um: P_c = {p/1e6:.1f} MPa, "
          f"eta_c = {p*li_volume/faraday*1e3:.1f} mV")
print(f"buried penny crack, radius = depth: P_c = {p_penny/1e6:.1f} MPa")
print(f"P_c for crack energy 2 J/m2 = {p_c_low/1e6:.1f} MPa")
print(f"temperature = {temperature:.0f} K, kT/e = {v_thermal*1e3:.2f} mV")
print(f"eta with sinh kinetics = {eta_bv*1e3:.2f} mV")
print(f"P_max with sinh kinetics = {p_bv/1e6:.1f} MPa")
print(f"ionic conductivity = {conductivity*10:.2f} mS/cm")
print(f"ohmic drop along flaw = {ohmic*1e3:.2f} mV")
print(f"lithium surface energy = {li_surface_energy:.2f} J/m2")
print(f"capillary entry pressure, upper bound = {entry/1e6:.1f} MPa")
print(f"same as overpotential = {entry*li_volume/faraday*1e3:.2f} mV")
print(f"elastic mouth opening at P_max = {mouth*1e9:.1f} nm")
print(f"slot width used for leakage = {width*1e9:.1f} nm")
print(f"lower bound on K/toughness, Li strength {soft/1e6:.0f} MPa = {ratio_soft:.3f}")
print(f"lower bound on K/toughness, Li strength {strong/1e6:.0f} MPa = {ratio_strong:.3f}")
print(f"Li strength sufficient (not necessary) to crack = {strength_needed/1e6:.2f} MPa")
print("no test failed")
```

Printed output:

```
Young modulus E = 150 GPa, Poisson ratio = 0.25
plane-strain modulus E' = 160.0 GPa
crack energy Gamma = 6.0 J/m2
toughness sqrt(E' Gamma) = 0.980 MPa m^0.5
lithium molar volume = 13.0 cm3/mol
lithium bulk modulus = 11.0 GPa
lithium shear modulus = 3.4 GPa
ceramic shear modulus = 60.0 GPa
shear modulus ratio ceramic/lithium = 17.6
flaw depth = 10.0 um, initial gap = 10.0 nm
current density = 1.00 mA/cm2
interface resistance = 50.0 ohm cm2
overpotential eta = 50.0 mV
pressure per millivolt = 7.422 MPa/mV
pressure ceiling P_max = 371.1 MPa
energy minimum, compressible Li = 377.58 MPa
same, ceramic 10 times stiffer = 377.58 MPa
edge factor Y, tip field = 1.12152
edge factor Y, energy release = 1.12153
shift of Y, 150 to 300 points = 1.3e-05
Y for linear pressure, tip field = 0.68286
Y for linear pressure, reciprocity = 0.68286
area coefficient m = 3.9516, mouth coefficient = 5.8174
opening stress P_c = 155.9 MPa
ratio P_max/P_c = 2.381
critical overpotential = 21.00 mV
critical current, linear = 0.420 mA/cm2
critical flaw depth at eta = 1.764 um
same, from energy barrier = 1.764 um
modulus factor for arrest = 5.67
Young modulus for arrest = 850 GPa
depth 1 um: P_c = 492.9 MPa, eta_c = 66.4 mV
depth 3 um: P_c = 284.6 MPa, eta_c = 38.3 mV
depth 10 um: P_c = 155.9 MPa, eta_c = 21.0 mV
depth 30 um: P_c = 90.0 MPa, eta_c = 12.1 mV
buried penny crack, radius = depth: P_c = 274.6 MPa
P_c for crack energy 2 J/m2 = 90.0 MPa
temperature = 298 K, kT/e = 25.68 mV
eta with sinh kinetics = 44.30 mV
P_max with sinh kinetics = 328.8 MPa
ionic conductivity = 0.50 mS/cm
ohmic drop along flaw = 2.00 mV
lithium surface energy = 0.50 J/m2
capillary entry pressure, upper bound = 100.0 MPa
same as overpotential = 13.47 mV
elastic mouth opening at P_max = 134.9 nm
slot width used for leakage = 144.9 nm
lower bound on K/toughness, Li strength 1 MPa = 0.311
lower bound on K/toughness, Li strength 30 MPa = 2.245
Li strength sufficient (not necessary) to crack = 3.21 MPa
no test failed
```
